\section*{Fermi level of 4H-SiC doped with nitrogen and excess vanadium}

\section*{Question}

I need the Fermi level at 300 K of 4H-SiC that contains $10^{17}$ nitrogen donors and $3\times10^{17}$ vanadium atoms per cubic centimetre. The vanadium acceptor level is given as 0.9 eV below the conduction edge.

I have three lines of reasoning, and they disagree. First, vanadium is a deep impurity and outnumbers nitrogen three to one, so I expected the Fermi level near the middle of the gap. Second, a colleague says that it is pinned at the vanadium level, so it is 0.9 eV below the edge and there is nothing to calculate. Third, I tried the acceptor occupation formula with a degeneracy factor of 4, as for boron or aluminium, but I do not see why that factor should apply to vanadium. Which is right, and how accurately can the answer be stated?

\section*{Answer}

The nitrogen electrons fill part of the vanadium acceptor level, and the filled fraction fixes the Fermi level. Your colleague's pinning argument is therefore a good start, but the filling and the degeneracies add a correction of order $kT$. I measure all energies from the conduction edge, $E_c=0$, so levels in the gap are negative. The crystal is uniform, in thermal equilibrium, and every vanadium atom is isolated on a silicon site.

\subsection*{Where the electrons go}

Vanadium on a silicon site gives four electrons to the bonds and keeps one in its 3d shell. Three charge states matter:
\[
\mathrm{V}^{+}\ (3d^0),\qquad \mathrm{V}^{0}\ (3d^1),\qquad \mathrm{V}^{-}\ (3d^2).
\]
The acceptor level $E_A=-0.9$ eV is the energy needed to add an electron to V$^0$. There is also a donor level $E_+$, roughly $-1.6$ eV, at which V$^0$ gives up its own electron.

Nitrogen levels lie roughly 0.06 and 0.12 eV below the conduction edge on the two kinds of lattice site. An electron gains about 0.8 eV by moving from nitrogen to V$^0$. With $N_V>N_D$ there is room for all of them, so we expect
\begin{equation}
N(\mathrm{V}^-)=N_D,\qquad N(\mathrm{V}^0)=N_V-N_D. \label{fill}
\end{equation}
One third of the vanadium is negative and two thirds is neutral. This is an assumption for now; the Fermi level it gives will be used to check it.

\subsection*{The degeneracy factor}

The factor 4 for a shallow acceptor counts the states of a hole bound near a valence edge that is fourfold, or nearly so as in 4H-SiC. Vanadium binds electrons in its own 3d shell, so its states must be counted afresh.

The tetrahedral surroundings leave two low-lying $e$ orbitals, $a$ and $b$. One electron can choose either orbital and either spin, so V$^0$ has $g_0=2\times2=4$ states. I neglect their small splitting here and return to it below.

Two electrons in four spin-orbitals have $\binom42=6$ states. Let $U$ be the repulsion within one orbital, $U-2J$ the repulsion between different orbitals, and $J>0$ the exchange energy. With one electron in each orbital, exchange gives
\begin{align*}
\text{spin triplet:}\quad &(U-2J)-J=U-3J &&\text{(3 states)},\\
\text{spin singlet:}\quad &(U-2J)+J=U-J &&\text{(1 state)}.
\end{align*}
The doubly occupied states $|aa\rangle$ and $|bb\rangle$ have energy $U$ and are coupled by $J$. Their combinations have energies $U\pm J$. The triplet is therefore lowest, by
\[
(U-J)-(U-3J)=2J .
\]
For a rough $J=0.30$ eV this is 0.60 eV, about $23\,kT$ at 300 K, so the singlets are empty for our purpose and $g_-=3$. Diagonalizing the complete two-orbital Hamiltonian confirms ground-state degeneracies 1, 4 and 3 for V$^+$, V$^0$ and V$^-$.

\subsection*{From occupation to Fermi level}

In equilibrium with electrons at chemical potential $E_F$, a charge state with $N$ electrons, ground energy $\mathcal E_N$ and degeneracy $g_N$ has the Gibbs weight
\[
w_N=g_N\exp\!\left[-\frac{\mathcal E_N-NE_F}{kT}\right].
\]
V$^-$ has one electron more than V$^0$, and $E_A=\mathcal E_2-\mathcal E_1$ by definition. Dividing the two weights gives
\begin{align}
\frac{N(\mathrm V^-)}{N(\mathrm V^0)}
&=\frac{g_-}{g_0}\exp\!\left[-\frac{(\mathcal E_2-\mathcal E_1)-(2-1)E_F}{kT}\right]\nonumber\\
&=\frac{g_-}{g_0}\exp\!\left[\frac{E_F-E_A}{kT}\right]. \label{ratio}
\end{align}
The sign is as it should be: raising $E_F$ increases the number of negative atoms. Insert the populations (\ref{fill}) and multiply by $g_0/g_-$:
\[
\exp\!\left[\frac{E_F-E_A}{kT}\right]
=\frac{g_0}{g_-}\,\frac{N_D}{N_V-N_D}.
\]
Taking the logarithm,
\begin{equation}
\boxed{E_F=E_A+kT\ln\!\left[\frac{g_0}{g_-}\frac{N_D}{N_V-N_D}\right]}
\qquad (N_V>N_D). \label{result}
\end{equation}

Counting arrangements shows where the logarithm comes from. Put $M$ extra electrons on $N$ vanadium atoms. The number of ways is
\[
W=\frac{N!}{M!(N-M)!}\,g_-^{M}g_0^{N-M},
\]
and the free energy is $F=ME_A-kT\ln W$, apart from a constant. For large numbers $d\ln M!/dM\simeq\ln M$, so
\[
\frac{d\ln W}{dM}=-\ln M+\ln(N-M)+\ln g_- -\ln g_0 .
\]
The Fermi level is the cost of one more electron:
\[
E_F=\frac{dF}{dM}=E_A-kT\frac{d\ln W}{dM}
=E_A+kT\ln\!\left[\frac{g_0M}{g_-(N-M)}\right].
\]
With $M/N=N_D/N_V$ this is equation (\ref{result}). The correction to $E_A$ is thus an entropy term.

\subsection*{The number}

At 300 K, $kT=25.852$ meV. The argument of the logarithm is
\[
\frac43\times\frac{1\times10^{17}}{(3-1)\times10^{17}}=\frac23,
\]
and therefore
\[
E_F=-0.9\ \mathrm{eV}+(25.852\ \mathrm{meV})\ln\tfrac23
=-0.9\ \mathrm{eV}-10.5\ \mathrm{meV}=-0.9105\ \mathrm{eV}.
\]
The Fermi level is about \textbf{0.91 eV below the conduction edge}. With a rough gap of 3.23 eV, it is 2.32 eV above the valence edge and 0.70 eV above the middle of the gap.

Had we used the shallow-acceptor factor $g_0/g_-=4$, the logarithm would have been $\ln2$, and $E_F$ would have come out above $E_A$ instead of below it.

\subsection*{Was it right to ignore everything else?}

The full neutrality condition is
\begin{equation}
n+N(\mathrm V^-)=p+N_D^+ +N(\mathrm V^+), \label{neutral}
\end{equation}
where $n$ and $p$ are the free electron and hole densities and $N_D^+$ is the density of ionized nitrogen. Each neglected term can be found from the $E_F$ just obtained.

\paragraph{Free electrons.} The Fermi level is about $35\,kT$ below the edge, so the Fermi function reduces to a Boltzmann factor. Three equivalent valleys, two spins and masses $m_1,m_2,m_3$ give
\begin{align*}
n&=3\times2\int\!\frac{d^3k}{(2\pi)^3}\,
\exp\!\left[\frac{E_F}{kT}-\sum_i\frac{\hbar^2k_i^2}{2m_ikT}\right]\\
&=6\,e^{E_F/kT}\prod_i\left(\frac{m_ikT}{2\pi\hbar^2}\right)^{1/2}
\equiv N_c\,e^{E_F/kT},
\end{align*}
because each Gaussian integral over $k_i$ equals $(2\pi m_ikT/\hbar^2)^{1/2}$, to be divided by $2\pi$. For rough masses of 0.33, 0.58 and 0.31 electron masses, $N_c=1.83\times10^{19}$ cm$^{-3}$. Hence
\[
n=1.83\times10^{19}\,e^{-0.9105/0.025852}\ \mathrm{cm^{-3}}
\simeq9\times10^{3}\ \mathrm{cm^{-3}},
\]
thirteen orders of magnitude below $N_D$. The hole density is smaller still, formally of order $10^{-20}$ cm$^{-3}$.

\paragraph{Neutral nitrogen.} Counting only its lowest orbital state, a neutral donor has two spin states, and an ionized one has a single state. For a nitrogen level $E_N$ this gives
\[
\frac{N_D^0}{N_D^+}=2\exp\!\left[\frac{E_F-E_N}{kT}\right].
\]
Averaged over the two sites, the neutral fraction is $6\times10^{-14}$.

\paragraph{Positive vanadium.} The same Gibbs weights, now for V$^+$ with $g_+=1$, give
\[
\frac{N(\mathrm V^+)}{N(\mathrm V^0)}=\frac{g_+}{g_0}
\exp\!\left[\frac{E_+-E_F}{kT}\right].
\]
The V$^+$ fraction of all vanadium is $4\times10^{-13}$.

The populations (\ref{fill}) are therefore consistent. A numerical solution of (\ref{neutral}), with all states of the two-orbital model included, gives $-0.910482$ eV, the same as (\ref{result}) to the digits shown. This agreement tests the approximations within the model; it does not make the material inputs accurate to a microelectronvolt.

\subsection*{Why not midgap?}

A deep impurity holds the Fermi level firmly, against small changes in doping, only near a level that is partly filled, and the other dopants decide which level that is. Here nitrogen supplies electrons, so the acceptor level is partly filled.

Consider vanadium alone, with free carriers negligible. Neutrality then requires $N(\mathrm V^-)=N(\mathrm V^+)$. Equating the two population ratios gives
\[
g_-\exp\!\left[\frac{E_F-E_A}{kT}\right]
=g_+\exp\!\left[\frac{E_+-E_F}{kT}\right],
\]
and, after taking logarithms and solving,
\[
E_F=\frac{E_A+E_+}{2}+\frac{kT}{2}\ln\frac{g_+}{g_-}.
\]
This is within one $kT$ of $-1.25$ eV. Neither level is appreciably part filled there, so the hold is weak: a net donor density of only $10^{13}$ cm$^{-3}$ raises $E_F$ by about 0.1 eV. If shallow acceptors outnumbered nitrogen, but by less than $N_V$, they would take electrons from V$^0$. The donor level near $-1.6$ eV would then be partly filled, and $E_F$ would indeed be near midgap. Your first expectation fits that crystal, not this one.

\subsection*{What happens as the vanadium density changes}

Keep nitrogen at $10^{17}$ cm$^{-3}$ and the temperature at 300 K. Solving the full neutrality equation gives:

\begin{center}
\begin{tabular}{cc}
$N_V$ (cm$^{-3}$) & $E_F-E_c$ (eV)\\ \hline
$0$ & $-0.143$\\
$5\times10^{16}$ & $-0.162$\\
$9\times10^{16}$ & $-0.206$\\
$1.1\times10^{17}$ & $-0.833$\\
$2\times10^{17}$ & $-0.893$\\
$3\times10^{17}$ & $-0.910$
\end{tabular}
\end{center}

Below $N_V=N_D$ the vanadium is full and electrons are left over for the nitrogen levels and the conduction band. The third decimal of these rows is not reliable, because low-lying excited states of neutral nitrogen, left out here, would lower $E_F$ by a few meV. Between $N_V=9\times10^{16}$ and $1.1\times10^{17}$ cm$^{-3}$, $E_F$ falls by more than 0.6 eV, although at the higher density only one vanadium atom in eleven is empty. Equation (\ref{result}) diverges at $N_V=N_D$ because it omits the free electrons and neutral donors that take over there.

For $N_V\gg N_D$, the formula becomes $E_F\simeq E_A+kT\ln(g_0N_D/g_-N_V)$. Doubling the vanadium then lowers $E_F$ by only $kT\ln2$, or 18 meV. Once vanadium is well in excess, adding more gives a further margin against uneven doping but moves the Fermi level little. Closer to $N_V=N_D$ the change matters more: between $1.1\times10^{17}$ and $3\times10^{17}$ cm$^{-3}$, $E_F$ falls by 77 meV and the free-electron density by a factor of 20.

\subsection*{How accurate is 0.91 eV?}

\paragraph{The level itself.} An error in $E_A$ passes one for one into $E_F$. The meaning of the quoted level also matters. I took 0.9 eV as a difference of ground-state energies. If it is instead a free energy at 300 K that already contains the degeneracies, set $g_0/g_-=1$ in (\ref{result}), which gives $-0.918$ eV.

\paragraph{Splitting of V$^0$.} If the orbital doublet is split by $\Delta$, and $E_A$ is referred to its lower member, then $g_0=4$ is replaced by $2(1+e^{-\Delta/kT})$. A splitting of 2 meV moves $E_F$ by $-1$ meV. A splitting much larger than $kT$, but still small compared with the exchange energy, would give $g_0=2$ and $E_F=-0.928$ eV.

\paragraph{Two lattice sites.} Vanadium on hexagonal and cubic sites need not have the same level. As a trial, put half the atoms at $-0.85$ eV and half at $-0.95$ eV. The deeper half fills first, and $E_F$ becomes $-0.929$ eV, a shift of $-18$ meV although the mean level is unchanged. The shift grows quickly with the splitting: levels at $-0.80$ and $-1.00$ eV would give $E_F=-0.975$ eV. A single quoted level does not fix this separation, which may exceed 0.1 eV in the real crystal; at 0.14 eV the shift is already $-35$ meV.

\paragraph{Other defects.} Residual shallow acceptors remove electrons before they reach vanadium, so $N_D$ in (\ref{result}) becomes the net donor density. For $10^{16}$ cm$^{-3}$ of them, $E_F=-0.914$ eV. Carbon vacancies can take two electrons, at a level roughly 0.65 eV below the edge. With equal degeneracies, the ratio of doubly negative to neutral vacancies is $\exp[2(E_F+0.65\ \mathrm{eV})/kT]$, about $2\times10^{-9}$, so they stay neutral. Even if $10^{15}$ cm$^{-3}$ of them were all doubly charged, they would hold 2\% of the nitrogen electrons.

\paragraph{Coulomb disorder.} The charged atoms make the potential uneven, while electrons rearranging among vanadium atoms screen it. Let $f=N_D/N_V$ and $a=e^2/4\pi\varepsilon$. Differentiating the occupation gives $dN(\mathrm V^-)/dE_F=N_Vf(1-f)/kT$, and linear screening then gives
\[
\lambda^{-2}=4\pi a\,\frac{N_Vf(1-f)}{kT}.
\]
For a rough dielectric constant of 9.7, $\lambda=14$ nm. Randomly placed nitrogen ions with potential energy $(a/r)e^{-r/\lambda}$ produce a variance
\[
\sigma^2=N_D\int_0^\infty4\pi r^2\,\frac{a^2}{r^2}e^{-2r/\lambda}\,dr
=2\pi N_Da^2\lambda ,
\]
so $\sigma\simeq14$ meV. Spreading the vanadium levels by a Gaussian of this width shifts $E_F$ by about $-1$ meV. The screening cloud around a single V$^-$ contributes an energy $-a/2\lambda\simeq-5$ meV. These are estimates of size, not corrections to add: the spacing $N_D^{-1/3}\simeq22$ nm is larger than $\lambda$, so few charges lie within a screening length and a smooth linear screening cloud is a crude picture.

Taken one at a time, with equal numbers of vanadium atoms on two site levels no more than about 0.1 eV apart, these effects move the answer by up to about 0.02 eV. Several of them lower $E_F$, so together they can move it by about 0.05 eV. Unequal site shares can increase this shift, reduce it, or reverse it: for levels at $-0.85$ and $-0.95$ eV, $E_F$ moves by about $-46$ meV if nine tenths of the vanadium has the deeper level and by about $+42$ meV if only one tenth has it. The uncertainty of the given level itself comes on top. Two decimals are the most that the problem deserves.

\subsection*{The real material}

Vanadium is used to make semi-insulating SiC, and $10^{17}$ cm$^{-3}$ is a plausible nitrogen content for bulk crystals. A vanadium density of $3\times10^{17}$ cm$^{-3}$ is near the rough solubility limit. The assumption most at risk is therefore that every vanadium atom is isolated: atoms in precipitates do not accept electrons in the way assumed. If $2\times10^{17}$ cm$^{-3}$ remain active, $E_F$ rises by 18 meV. If fewer than $10^{17}$ cm$^{-3}$ remain active, the table shows that the pinning is lost.

With a rough mobility $\mu=300$ cm$^2$/Vs, the model resistivity is $1/(en\mu)\simeq2\times10^{12}$ $\Omega$ cm. This is only a rough figure, since $n$ depends exponentially on $E_A$: an error of 0.1 eV in the level changes the resistivity by a factor of about 50. At 600 K, with the levels held fixed relative to the conduction edge, $E_F$ moves only to $-0.921$ eV, but $n$ rises to about $10^{12}$ cm$^{-3}$. A nearly constant Fermi level does not mean a constant resistivity. The numerical output below lists the inputs and results.

\section*{Table of computed values}
\begin{verbatim}
temperature = 300 K; kT = 0.025852 eV
nitrogen = 1.0e+17 cm^-3; vanadium = 3.0e+17 cm^-3
V acceptor, donor levels from Ec = -0.90, -1.60 eV
3d exchange energy (rough model) = 0.30 eV
ground degeneracies of V+, V0, V- = [1, 4, 3]
first excited 3d2 state above triplet = 0.600 eV
gap (rough) = 3.23 eV
electron masses (rough) = (0.33, 0.58, 0.31) m_e; valleys = 3
hole density-of-states mass (rough) = 1.0 m_e
nitrogen levels from Ec (rough) = (-0.06, -0.12) eV
conduction density of states Nc = 1.834e+19 cm^-3
valence density of states Nv = 2.509e+19 cm^-3
charged vanadium fraction = 0.333333
V-/V0 ratio = 0.500000
kT ln[(g0/g-) ND/(NV-ND)] = -10.482 meV
EF from Ec, closed formula = -0.910482 eV
EF from Ec, full neutrality = -0.910482 eV
EF from Ec, counting arrangements = -0.910482 eV
EF above valence edge = 2.3195 eV
EF above middle of gap = 0.7045 eV
free electrons = 9.288e+03 cm^-3; holes = 2.713e-20 cm^-3
neutral nitrogen fraction = 5.770e-14
V+ fraction = 4.350e-13
mobility (rough) = 300 cm^2/Vs
resistivity (rough) = 2.24e+12 ohm cm
sweep: vanadium 0.0e+00 cm^-3, EF-Ec = -0.1427 eV
sweep: vanadium 5.0e+16 cm^-3, EF-Ec = -0.1625 eV
sweep: vanadium 9.0e+16 cm^-3, EF-Ec = -0.2061 eV
sweep: vanadium 1.1e+17 cm^-3, EF-Ec = -0.8330 eV
sweep: vanadium 2.0e+17 cm^-3, EF-Ec = -0.8926 eV
sweep: vanadium 3.0e+17 cm^-3, EF-Ec = -0.9105 eV
EF-Ec for g0/g- = 1: -0.9179 eV
EF-Ec for g0/g- = 2/3: -0.9284 eV
3d1 splitting 2.0 meV: EF shift = -0.98 meV
site levels at EA +/- 0.05 eV: EF-Ec = -0.9286 eV
shallow acceptors 1.0e+16 cm^-3: EF-Ec = -0.9145 eV
C vacancies (rough) = 1.0e+15 cm^-3; 0/2- level = -0.65 eV
doubly negative C-vacancy fraction = 1.77e-09
largest possible C-vacancy charge / ND = 0.020
dielectric constant (rough) = 9.7
screening length = 14.42 nm
rms Coulomb disorder = 14.13 meV
EF shift from Gaussian disorder = -1.21 meV
screening energy of one V- = -5.15 meV
600 K: EF-Ec = -0.9210 eV; electrons = 9.531e+11 cm^-3
\end{verbatim}
